# The Moyal Product and Its Leading Gradient Terms: a numerical check

```python
# RESULT UNDER TEST
# The Wigner transform a(x,p) = int ds exp(-i p s/hbar) <x+s/2|A|x-s/2>
# turns an operator product AB into the Moyal star product
#   a * b = a exp[(i hbar/2)(left d_x right d_p - left d_p right d_x)] b.
# Leading gradients: [A,B] -> i hbar {a,b},  AB+BA -> 2 a b,
# with {a,b} = a_x b_p - a_p b_x.
# Operators are matrices on a uniform x grid, built from their kernels;
# products are matrix products. Gradient terms come from symbolic derivatives.
# A symbol is a list of pairs (u(x), v(p)) whose products are summed.
# Hartree atomic units (hbar = mass = 1), except tests run at hbar = 0.7.
from math import comb, factorial
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

X, P = sp.symbols("x p", real=True)
ONE = sp.Integer(1)


def operator_matrix(symbol, n, step, hbar):
    """Matrix (kernel times step) from the inverse Wigner transform."""
    dp = 0.02
    p = np.arange(-600, 601) * dp
    offsets = np.arange(-2 * n, 2 * n + 1)
    mean, diff = offsets * step / 2, offsets * step
    wave = np.exp(1j * np.outer(diff, p) / hbar) * dp / (2 * np.pi * hbar)
    i = np.arange(2 * n + 1)
    total = 0
    for u, v in symbol:
        ux = sp.lambdify(X, u, "numpy")(mean) + 0 * mean
        vp = sp.lambdify(P, v, "numpy")(p) + 0 * p
        total = total + (ux[i[:, None] + i[None, :]]
                         * (wave @ vp)[i[:, None] - i[None, :] + 2 * n])
    return total * step


def wigner(matrix, i, p, step, hbar):
    """Wigner transform at grid index i and momenta p, by quadrature."""
    reach = min(i, len(matrix) - 1 - i)
    k = np.arange(-reach, reach + 1)
    phase = np.exp(-2j * np.outer(np.atleast_1d(p), k) * step / hbar)
    return 2 * phase @ matrix[i + k, i - k]


def kinetic_matrix(n, step):
    """p^2/2 for band-limited functions sampled on the grid, hbar = 1."""
    i = np.arange(2 * n + 1)
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    off = 2.0 * (1 - 2 * (np.abs(d) % 2)) / safe**2
    return np.where(d == 0, np.pi**2 / 3, off) / (2 * step**2)


def derivatives(expr, var, value, nmax):
    out = []
    for _ in range(nmax + 1):
        out.append(float(expr.subs(var, value)))
        expr = sp.diff(expr, var)
    return np.array(out)


def moyal_terms(a, b, x0, p0, nmax, hbar):
    """Gradient terms of a * b, orders 0 to nmax, at one phase point."""
    def table(symbol):
        return sum(np.outer(derivatives(u, X, x0, nmax),
                            derivatives(v, P, p0, nmax)) for u, v in symbol)
    da, db = table(a), table(b)
    return np.array([
        (0.5j * hbar)**n / factorial(n)
        * sum(comb(n, k) * (-1)**k * da[n - k, k] * db[k, n - k]
              for k in range(n + 1)) for n in range(nmax + 1)])


# ---- displacement operators: action and composition phase, hbar = 0.7
hb = 0.7
step, n = 0.2, 75
x = np.arange(-n, n + 1) * step
i = np.arange(2 * n + 1)
d = i[:, None] - i[None, :]
safe = np.where(d == 0, 1, d)
p_matrix = np.where(d == 0, 0,
                    -1j * hb * (1 - 2 * (np.abs(d) % 2)) / (safe * step))


def displacement(xi, eta):
    w, vec = np.linalg.eigh(xi * np.diag(x) + eta * p_matrix)
    return (vec * np.exp(1j * w)) @ vec.conj().T


psi = np.exp(-(x - 0.5)**2 / 2)
xi1, eta1, xi2, eta2 = 0.8, 0.6, -0.5, 1.1
moved = displacement(xi1, eta1) @ psi
formula = (np.exp(1j * xi1 * x + 0.5j * hb * xi1 * eta1)
           * np.exp(-(x + hb * eta1 - 0.5)**2 / 2))
err_shift = np.max(np.abs(moved - formula))
twice = displacement(xi1, eta1) @ (displacement(xi2, eta2) @ psi)
once = displacement(xi1 + xi2, eta1 + eta2) @ psi
omega = xi1 * eta2 - eta1 * xi2
err_phase = np.max(np.abs(twice - np.exp(-0.5j * hb * omega) * once))
assert err_shift < 1e-8 and err_phase < 1e-8

# ---- two nonlocal operators, hbar = 0.7
a_sym = [(sp.exp(-X**2 / 4), sp.exp(-(P - sp.Rational(1, 2))**2 / 4)),
         (X * sp.exp(-X**2 / 5), P * sp.exp(-P**2 / 4))]
b_sym = [(sp.exp(-(X - 1)**2 / 4), sp.exp(-(P + sp.Rational(1, 2))**2 / 5))]
step, n = 0.1, 130
A = operator_matrix(a_sym, n, step, hb)
B = operator_matrix(b_sym, n, step, hb)
xg, pg = 0.5, 0.6
ig = n + round(xg / step)
prod_general = wigner(A @ B, ig, pg, step, hb)[0]
terms_general = moyal_terms(a_sym, b_sym, xg, pg, 10, hb)
err_general = [abs(terms_general[:m + 1].sum() - prod_general)
               for m in (0, 1, 2, 10)]
assert err_general[3] < 1e-5 < err_general[1]

# ---- spin: the commutator of sigma_x A and sigma_y B starts at order zero
sx = np.array([[0, 1], [1, 0]])
sy = np.array([[0, -1j], [1j, 0]])
SA, SB = np.kron(sx, A), np.kron(sy, B)
size = 2 * n + 1
spin_comm = wigner((SA @ SB - SB @ SA)[:size, :size], ig, pg, step, hb)[0]
spin_lead = 2j * terms_general[0]
assert abs(spin_comm - 2j * terms_general[::2].sum()) < 1e-5
assert abs(spin_comm - spin_lead) < 0.5 * abs(spin_lead)

# ---- a case where the gradient series diverges, hbar = 1
w_n, p_n = sp.Rational(1, 2), sp.Rational(1, 2)
v_sym = [(sp.exp(-X**2 / (2 * w_n**2)), ONE)]
g_sym = [(ONE, sp.exp(-P**2 / (2 * p_n**2)))]
xs = np.arange(-100, 101) * 0.1
G = operator_matrix(g_sym, 100, 0.1, 1.0)
VG = np.diag(np.exp(-xs**2 / (2 * float(w_n)**2))) @ G
narrow = wigner(VG, 100, 0.0, 0.1, 1.0)[0].real
q = 1 / (4 * float(w_n * p_n)**2)
assert abs(narrow - (1 + q)**-0.5) < 1e-8
narrow_sums = np.cumsum(moyal_terms(v_sym, g_sym, 0, 0, 8, 1.0).real)[::2]
assert np.all(np.diff(np.abs(narrow_sums - narrow)) > 0)

# ---- worked example: barrier and occupation, all lengths times stretch
# The rates df/dt hold for independent particles with Hamiltonian H.
# The relative anticommutator error depends on the zero of energy,
# taken here as the potential far from the barrier.
V0, width, xc, sig_x = sp.Rational(1, 2), 4, 2, 4
pc, sig_p = 1, sp.Rational(1, 2)
x_pt, p_pt = 3, 1.2
step = 0.25
runs = {}
for stretch in (1, 2, 4):
    n = 144 * stretch
    x = np.arange(-n, n + 1) * step
    barrier = V0 * sp.exp(-X**2 / (2 * (width * stretch)**2))
    h_sym = [(ONE, P**2 / 2), (barrier, ONE)]
    f_sym = [(sp.exp(-(X - xc * stretch)**2 / (2 * (sig_x * stretch)**2)),
              sp.exp(-(P - pc)**2 / (2 * sig_p**2)))]
    F = operator_matrix(f_sym, n, step, 1.0)
    T = kinetic_matrix(n, step)
    H = T + np.diag(sp.lambdify(X, barrier, "numpy")(x))
    HF, FH = H @ F, F @ H
    ip = n + round(x_pt * stretch / step)
    hf = wigner(HF, ip, p_pt, step, 1.0)[0]
    fh = wigner(FH, ip, p_pt, step, 1.0)[0]
    terms = moyal_terms(h_sym, f_sym, x_pt * stretch, p_pt, 8, 1.0)
    runs[stretch] = dict(hf=hf, comm=hf - fh, anti=hf + fh, terms=terms,
                         ec=abs(hf - fh - 2 * terms[1]),
                         ea=abs(hf + fh - 2 * terms[0]))
    assert abs(terms.sum() - hf) < 1e-5
    if stretch > 1:
        continue
    # admissible occupation operator
    occupations = np.linalg.eigvalsh(F)
    assert occupations[0] > -1e-9 and occupations[-1] < 1
    # quadratic Hamiltonian: the bracket rule is exact for the commutator
    Q = T + np.diag(x**2 / 100)
    q_sym = [(ONE, P**2 / 2), (X**2 / 100, ONE)]
    qf = wigner(Q @ F, ip, p_pt, step, 1.0)[0]
    fq = wigner(F @ Q, ip, p_pt, step, 1.0)[0]
    q_terms = moyal_terms(q_sym, f_sym, x_pt, p_pt, 2, 1.0)
    quad_comm_err = abs(qf - fq - 2 * q_terms[1])
    quad_anti_shift = (qf + fq - 2 * q_terms[0]).real
    assert quad_comm_err < 1e-8
    assert abs(quad_anti_shift - 2 * q_terms[2].real) < 1e-8
    assert abs(quad_anti_shift) > 1e-4
    # largest errors on a phase-space mesh against the remainder bounds
    h_expr = P**2 / 2 + barrier
    f_expr = f_sym[0][0] * f_sym[0][1]
    bracket = (sp.diff(h_expr, X) * sp.diff(f_expr, P)
               - sp.diff(h_expr, P) * sp.diff(f_expr, X))
    bracket_fn = sp.lambdify((X, P), bracket, "numpy")
    double_fn = sp.lambdify((X, P), 2 * h_expr * f_expr, "numpy")
    ps = np.linspace(-1, 3, 41)
    max_c = max_a = 0.0
    for j in range(n - 40, n + 57, 2):
        wc = wigner(HF - FH, j, ps, step, 1.0)
        wa = wigner(HF + FH, j, ps, step, 1.0)
        max_c = max(max_c, np.max(np.abs(wc - 1j * bracket_fn(x[j], ps))))
        max_a = max(max_a, np.max(np.abs(wa - double_fn(x[j], ps))))
    # Gaussian moments: <|k|^3> = 2 sqrt(2/pi) s^3 and <k^2> = s^2
    wp = float(width * sig_p)
    bound_c = float(V0) / 24 * (8 / np.pi) / wp**3
    bound_a = 0.25 * (float(V0) / wp**2 + 1 / sig_x**2)
    assert max_c <= bound_c and max_a <= bound_a

power_c = np.log2(runs[2]["ec"] / runs[4]["ec"])
power_a = np.log2(runs[2]["ea"] / runs[4]["ea"])
assert abs(power_c - 3) < 0.05 and abs(power_a - 2) < 0.05

r = runs[1]
t = r["terms"]
assert abs(r["comm"] - 2 * (t[1] + t[3])) < 0.2 * r["ec"]
assert abs(r["anti"] - 2 * (t[0] + t[2])) < 0.2 * r["ea"]
fs = physical_constants["atomic unit of time"][0] * 1e15

print("TESTS")
print(f"displacement action, max error: {err_shift:.1e}")
print(f"displacement composition, max error: {err_phase:.1e}")
print(f"nonlocal pair (hbar=0.7), x={xg}, p={pg}")
print(f"  transform of AB: {prod_general:.6f}")
for m, e in zip((0, 1, 2, 10), err_general):
    print(f"  error of series through order {m}: {e:.2e}")
print(f"spin commutator, upper element: {spin_comm:.6f}")
print(f"  its zeroth-order value 2i a b: {spin_lead:.6f}")
print(f"narrow Gaussians: w={float(w_n)} bohr, P={float(p_n)} a.u., q={q:.1f}")
print(f"  exact product at origin: {narrow:.6f}")
print("  series through orders 0,2,4,6,8:",
      " ".join(f"{s:.0f}" for s in narrow_sums))
print(f"quadratic H, commutator error: {quad_comm_err:.1e} hartree")
print(f"quadratic H, anticommutator minus 2hf: {quad_anti_shift:.6f} hartree")
print("EXAMPLE")
print(f"barrier height {float(V0)} hartree, width {width} bohr")
print(f"occupation centre {xc} bohr, {pc} a.u. momentum")
print(f"occupation widths {sig_x} bohr, {float(sig_p)} a.u. momentum")
print(f"hbar/(barrier width * momentum width): {1 / wp:.3f}")
print(f"largest occupation eigenvalue: {occupations[-1]:.4f}")
print(f"trace (particle number): {occupations.sum():.4f}")
print(f"phase point x={x_pt} bohr, p={p_pt} a.u.")
h_val = float(h_expr.subs({X: x_pt, P: p_pt}))
f_val = float(f_expr.subs({X: x_pt, P: p_pt}))
print(f"h = {h_val:.6f} hartree, f = {f_val:.6f}")
print(f"transform of HF: {r['hf']:.6f} hartree")
for m in range(5):
    print(f"  gradient term of order {m}: {t[m]:.6f} hartree")
print(f"commutator, exact: {r['comm'].imag:.6f} i hartree")
print(f"  i hbar bracket: {2 * t[1].imag:.6f} i hartree")
print(f"  with third order: {2 * (t[1] + t[3]).imag:.6f} i hartree")
print(f"anticommutator, exact: {r['anti'].real:.6f} hartree")
print(f"  twice the product: {2 * t[0].real:.6f} hartree")
print(f"  with second order: {2 * (t[0] + t[2]).real:.6f} hartree")
print(f"df/dt, exact: {r['comm'].imag / fs:.4f} per fs")
print(f"df/dt, Liouville: {2 * t[1].imag / fs:.4f} per fs")
for s, run in runs.items():
    print(f"stretch {s}: errors comm {run['ec']:.3e}, "
          f"anti {run['ea']:.3e} hartree")
    print(f"  relative: {100 * run['ec'] / abs(run['comm']):.3f} %, "
          f"{100 * run['ea'] / abs(run['anti']):.4f} %")
print(f"falloff powers, stretch 2 to 4: {power_c:.3f}, {power_a:.3f}")
print(f"max commutator error on mesh {max_c:.5f}, bound {bound_c:.5f} hartree")
print(f"max anticommutator error on mesh {max_a:.5f}, bound {bound_a:.5f} hartree")
print("verified")
```

It prints:

```
TESTS
displacement action, max error: 2.8e-15
displacement composition, max error: 5.9e-15
nonlocal pair (hbar=0.7), x=0.5, p=0.6
  transform of AB: 0.854743-0.043767j
  error of series through order 0: 5.23e-02
  error of series through order 1: 2.88e-02
  error of series through order 2: 3.07e-03
  error of series through order 10: 2.68e-09
spin commutator, upper element: -0.000000+1.709487j
  its zeroth-order value 2i a b: 0.000000+1.766846j
narrow Gaussians: w=0.5 bohr, P=0.5 a.u., q=4.0
  exact product at origin: 0.447214
  series through orders 0,2,4,6,8: 1 -1 5 -15 55
quadratic H, commutator error: 5.2e-15 hartree
quadratic H, anticommutator minus 2hf: 0.028137 hartree
EXAMPLE
barrier height 0.5 hartree, width 4 bohr
occupation centre 2 bohr, 1 a.u. momentum
occupation widths 4 bohr, 0.5 a.u. momentum
hbar/(barrier width * momentum width): 0.500
largest occupation eigenvalue: 0.8000
trace (particle number): 2.0000
phase point x=3 bohr, p=1.2 a.u.
h = 1.097420 hartree, f = 0.894715
transform of HF: 0.984551+0.057154j hartree
  gradient term of order 0: 0.981878+0.000000j hartree
  gradient term of order 1: 0.000000+0.058878j hartree
  gradient term of order 2: 0.002675-0.000000j hartree
  gradient term of order 3: 0.000000-0.001826j hartree
  gradient term of order 4: -0.000007+0.000000j hartree
commutator, exact: 0.114307 i hartree
  i hbar bracket: 0.117756 i hartree
  with third order: 0.114104 i hartree
anticommutator, exact: 1.969103 hartree
  twice the product: 1.963756 hartree
  with second order: 1.969106 hartree
df/dt, exact: 4.7256 per fs
df/dt, Liouville: 4.8682 per fs
stretch 1: errors comm 3.449e-03, anti 5.347e-03 hartree
  relative: 3.017 %, 0.2715 %
stretch 2: errors comm 4.499e-04, anti 1.337e-03 hartree
  relative: 0.770 %, 0.0680 %
stretch 4: errors comm 5.686e-05, anti 3.343e-04 hartree
  relative: 0.194 %, 0.0170 %
falloff powers, stretch 2 to 4: 2.984, 1.999
max commutator error on mesh 0.00456, bound 0.00663 hartree
max anticommutator error on mesh 0.01617, bound 0.04688 hartree
verified
```
